\section*{Why Uniform Far-Infrared Light Sees Only a Parabolic Well's Bare Frequency}

\section{Static level spacing and absorption line}

In a graded GaAs/AlGaAs well holding $1\times10^{11}$ electrons per cm$^2$, the two lowest subbands of a self-consistent Hartree calculation lie about 3.8 meV apart. At $3\times10^{11}$ cm$^{-2}$ they lie only 1.27 meV apart. Yet the calculated far-infrared absorption line stays at 7.154 meV in both cases. This is the level spacing of the same parabola holding a single electron.

The repulsion is not weak, since it changes the static spacing by a factor of three between these densities. The line stays fixed because a uniform field pushes every electron equally and so moves only their centre of mass. In a parabola the centre of mass is an independent oscillator that internal forces cannot influence.

\section{The model and the separation}

Let $z$ be the growth direction. The $N$ electrons have charge $-e$ and one constant effective mass $m$. They move freely in the plane, and any pair potential $v$ may act between them provided it depends only on their relative position:
\begin{equation}
H=\sum_i\left[\frac{\mathbf p_i^2}{2m}+\frac{m\omega_0^2z_i^2}{2}\right]
+\sum_{i<j}v(\mathbf r_i-\mathbf r_j).
\end{equation}
Light with an electric field $F(t)$ along $z$, uniform across the electrons, adds the energy
\begin{equation}
H_F=eF(t)\sum_i z_i ,
\end{equation}
so the force on each electron is $-eF$. Here $F$ is the field applied from outside the electron layer. The field made by the electrons themselves is already contained in $v$ and must not be counted again. For a layer much thinner than the wavelength, the normal component of the displacement is continuous, so the light fixes this applied field.

Define the centre of mass and the total momentum along $z$,
\begin{equation}
Z=\frac1N\sum_i z_i,\qquad P=\sum_i p_{i},
\end{equation}
where $p_i$ without a vector sign is the $z$ component. Since $[z_i,p_j]=i\hbar\delta_{ij}$, the commutator is $[Z,P]=(1/N)\,N\,i\hbar=i\hbar$.

Both quadratic sums in $H$ can be split by one identity. For commuting quantities $a_i$,
\begin{align}
\sum_{i<j}(a_i-a_j)^2
&=(N-1)\sum_i a_i^2-2\sum_{i<j}a_ia_j\nonumber\\
&=N\sum_i a_i^2-\Big(\sum_i a_i\Big)^2 .
\end{align}
The first line holds because each $a_i^2$ occurs in $N-1$ pairs. The second uses $(\sum a_i)^2=\sum a_i^2+2\sum_{i<j}a_ia_j$. Dividing by $N$ gives
\begin{equation}
\sum_i a_i^2=\frac1N\Big(\sum_i a_i\Big)^2+\frac1N\sum_{i<j}(a_i-a_j)^2.
\label{identity}
\end{equation}
Apply this to the $z_i$, whose sum is $NZ$, and to the $p_i$, whose sum is $P$. The result is $H=H_{\rm cm}+H_{\rm rel}$ with
\begin{align}
H_{\rm cm}&=\frac{P^2}{2Nm}+\frac{Nm\omega_0^2Z^2}{2},\\
H_{\rm rel}&=\sum_i\frac{\mathbf p_{i\parallel}^2}{2m}
+\sum_{i<j}\left[\frac{(p_i-p_j)^2}{2Nm}
+\frac{m\omega_0^2(z_i-z_j)^2}{2N}+v(\mathbf r_i-\mathbf r_j)\right].
\end{align}
All Coulomb terms are in $H_{\rm rel}$. So is the in-plane motion, which commutes with $Z$ and $P$.

The two parts commute. First, $[Z,p_i-p_j]=(i\hbar-i\hbar)/N=0$ and $[P,z_i-z_j]=-i\hbar+i\hbar=0$. Second, $Z$ commutes with $v$ because both are functions of position, and
\begin{equation}
[P,v(\mathbf r_i-\mathbf r_j)]
=-i\hbar\left(\frac{\partial v}{\partial z_i}+\frac{\partial v}{\partial z_j}\right)=0,
\end{equation}
because the two derivatives are opposite. This is the cancellation of action and reaction. Hence $[H_{\rm cm},H_{\rm rel}]=0$, and the energies are
\begin{equation}
E_{n\nu}=\hbar\omega_0\left(n+\tfrac12\right)+E^{\rm rel}_{\nu},\qquad n=0,1,2,\ldots
\end{equation}
The total mass $Nm$ and the total stiffness $Nm\omega_0^2$ both grow with $N$, and their ratio does not. Exchange of electrons leaves $Z$ unchanged, so antisymmetry restricts the relative and spin states without spoiling the separation.

\section{What the light can excite}

The light couples through $H_F=eFNZ$. With the usual ladder operators of $H_{\rm cm}$,
\begin{equation}
Z=\sqrt{\frac{\hbar}{2Nm\omega_0}}\,(a+a^\dagger),
\end{equation}
so $n$ changes by one and the relative state $\nu$ stays as it was. Every dipole transition therefore changes the energy by $\pm\hbar\omega_0$, from an excited state as well as from the ground state. The squared matrix element for absorption is
\begin{equation}
\left|\langle n+1,\nu|\sum_i z_i|n,\nu\rangle\right|^2
=N^2\,\frac{(n+1)\hbar}{2Nm\omega_0}=(n+1)\frac{N\hbar}{2m\omega_0}.
\label{strength}
\end{equation}
Stimulated emission from level $n$ has the factor $n$ in place of $n+1$. Net absorption is proportional to $(n+1)-n=1$, whatever the occupation of the levels. In this model temperature changes neither the line position nor its integrated strength. Density changes the strength, in proportion to $N$.

The equations of motion give the same result in classical form:
\begin{equation}
\dot Z=\frac{P}{Nm},\quad \dot P=-Nm\omega_0^2Z-NeF
\quad\Longrightarrow\quad
\ddot Z+\omega_0^2Z=-\frac{eF}{m}.
\label{motion}
\end{equation}
The restoring forces $-m\omega_0^2z_i$ add up to a function of $Z$ alone because they are linear. This is the step that needs a parabola.

The field must have a component along $z$. Light at normal incidence has none. An in-plane field accelerates the centre of mass freely and produces no resonance at $\omega_0$.

The relative excitations have not disappeared, and a field gradient can reach them. If $F=F_0+F_1z$, the coupling contains $eF_1\sum z_i^2/2$, and by Eq.~(\ref{identity}) $\sum z_i^2$ includes the relative distances. This was tested on three spin-polarized electrons in one dimension, diagonalized in single-particle coordinates without using the separation. Lengths are in units of $\sqrt{\hbar/m\omega_0}$, energies in units of $\hbar\omega_0$, and the repulsion at distance $d$ is $\lambda/\sqrt{d^2+1}$. For $\lambda=0$, 3 and 6 the dipole line is at 1.00000, with strength 1.5000 in units of $\hbar/m\omega_0$. This is the value $N/2$ from Eq.~(\ref{strength}). The strongest line excited by $\sum z_i^2$ moves from 2.000 to 1.748 and then to 1.646. The interaction is visible to the second probe and hidden from the first.

\section{How the static spacing and the line fit together}

A Schr\"odinger--Poisson calculation averages the repulsion into a static potential energy $V_H(z)$. For electron density $n(z)$ and permittivity $\varepsilon$, Poisson's equation gives $V_H''=-e^2n/\varepsilon$. The repulsion has downward curvature and flattens the well, so the subband spacing $E_{10}$ falls. But $E_{10}$ is the cost of moving one electron while the others stand still. Light moves them together, and the oscillating charge creates a field of its own.

\subsection{One pair of subbands}

Let all $n_s$ electrons per area start in subband 0, with real wavefunction $\phi_0$, and mix in a small amplitude $c$ of $\phi_1$. To first order the density changes by $2n_s\phi_0\phi_1\,{\rm Re}\,c$. Two charged sheets interact through $-e^2|z-z'|/2\varepsilon$, so the induced potential has the matrix element $2n_sK\,{\rm Re}\,c$ between the two subbands, with
\begin{equation}
K=-\frac{e^2}{2\varepsilon}\iint \rho(z)|z-z'|\rho(z')\,dz\,dz',\qquad \rho=\phi_0\phi_1 .
\end{equation}
To see its sign, let $U$ be the potential energy produced by $\rho$, so that $U''=-e^2\rho/\varepsilon$, and let $G(z)=\int_{-\infty}^z\rho\,dz'$. Orthogonality makes the total of $\rho$ vanish, so there is no field outside and $U'=-e^2G/\varepsilon$. Integration by parts gives
\begin{equation}
K=\int G'U\,dz=-\int GU'\,dz=\frac{e^2}{\varepsilon}\int G^2dz>0 .
\end{equation}
With $c=u+iw$, the amplitude equation is $i\hbar\dot c=E_{10}c+2n_sKu$. Its imaginary and real parts are
\begin{equation}
\hbar\dot u=E_{10}w,\qquad \hbar\dot w=-(E_{10}+2n_sK)u .
\end{equation}
Differentiating the first and inserting the second gives an oscillation at energy
\begin{equation}
E^2=E_{10}^2+2n_sE_{10}K .
\label{pair}
\end{equation}
This upward move is the depolarization shift. If subband 1 is also occupied, $n_s$ is replaced by the population difference, because transitions into filled states are blocked.

At $1\times10^{11}$ cm$^{-2}$ the numbers are $E_{10}=3.792$ meV and $E=7.089$ meV. At 4 K a few per cent of the electrons are thermally excited into subband 1, so the population difference $\Delta n$ takes the place of $n_s$, and Eq.~(\ref{pair}) implies
\begin{equation}
2\,\Delta n\,K=\frac{7.089^2-3.792^2}{3.792}\ {\rm meV}\approx 9.5\ {\rm meV}.
\end{equation}
One pair recovers nearly the whole bare quantum. In this Hartree calculation, coupling to the other pairs supplies the last 0.06 meV or so.

\subsection{All pairs}

Mean-field theory keeps the centre-of-mass result when the moving charge is allowed to change its own potential. The total internal force per area is
\begin{equation}
-\int n\,V_H'\,dz=\frac{e^2}{2\varepsilon}\iint n(z)\,{\rm sgn}(z-z')\,n(z')\,dz\,dz'=0,
\end{equation}
since the integrand changes sign when $z$ and $z'$ are exchanged. The mean position thus obeys Eq.~(\ref{motion}). The calculated values at 4 K, for a fixed well, are listed below. A subband is counted as occupied if its lowest energy lies below the chemical potential.

\begin{center}
\begin{tabular}{ccccc}
$n_s$ & occupied & $E_{10}$ & pair 0--1 & full line\\
($10^{11}$ cm$^{-2}$) & subbands & (meV) & (meV) & (meV)\\
1 & 1 & 3.792 & 7.089 & 7.154\\
2 & 2 & 2.108 & 4.636 & 7.154\\
3 & 3 & 1.269 & 3.107 & 7.154
\end{tabular}
\end{center}

These values use a 2.5 nm mesh. With the mesh error removed, $E_{10}$ at $1\times10^{11}$ cm$^{-2}$ rises by 0.005 meV to 3.797 meV and $2\,\Delta n\,K$ becomes 9.4 meV. The other entries move by about 0.001 meV or less, and the full line does not move.

With several subbands occupied, the lowest pair alone falls far short. The resonance is then a joint motion of several pairs, and a two-level depolarization formula is not adequate. At $3\times10^{11}$ cm$^{-2}$ and 77 K, $E_{10}$ changes to 1.887 meV while the line remains at 7.154 meV.

This response calculation omits exchange and correlation. Adding them in the local-density approximation leaves the line at 7.154 meV but changes $E_{10}$ to about 4.35, 2.20 and 1.26 meV, and at the lowest density the 0--1 pair alone then gives 7.16 meV, slightly above the full line. The static spacings in the table are therefore Hartree values, not predictions to the digits shown. The operator proof covers exchange and correlation in full, and the three-electron diagonalization includes both within its one-dimensional model.

\subsection{The filled-well limit}

In a wide, well-filled parabola the electrons nearly cancel the curvature of the well. Setting $m\omega_0^2-e^2n_0/\varepsilon=0$ gives
\begin{equation}
n_0=\frac{\varepsilon m\omega_0^2}{e^2}
\quad\Longrightarrow\quad
\frac{n_0e^2}{\varepsilon m}=\omega_0^2 .
\end{equation}
The plasma frequency of the slab is then the bare oscillator frequency. Adding electrons widens the slab at nearly constant density, which is why its plasma frequency does not rise. Here $n_0=3.21\times10^{16}$ cm$^{-3}$. The mean calculated density within 25 nm of the centre is $3.16\times10^{16}$ cm$^{-3}$ at the highest $n_s$, about 2\% below $n_0$.

The plasma force is not an addition to the force of the well. When the slab shifts by $s$, the Coulomb force on an electron moving with it is unchanged, while the well force changes by $-m\omega_0^2s$. Written in terms of $n_0$, this same force is $-(n_0e^2/\varepsilon)s$.

\section{The example as a device}

The well has half-width $L=100$ nm, depth $\Delta=225$ meV, edge aluminium fraction 0.30, mass $0.067\,m_e$ and relative permittivity 12.9. Equating $\Delta$ to $m\omega_0^2L^2/2$ gives
\begin{equation}
\hbar\omega_0=\sqrt{\frac{2\Delta\hbar^2}{mL^2}}
=\sqrt{\frac{2(0.225\ {\rm eV})(1.137\ {\rm eV\,nm^2})}{(100\ {\rm nm})^2}}
=7.15\ {\rm meV},
\end{equation}
where $\hbar^2/m=1.137$ eV\,nm$^2$. This is 1.73 THz, or a vacuum wavelength of 173 $\mu$m.

These are rough typical values for wide, modulation-doped graded GaAs/AlGaAs wells, and none is meant to describe a particular sample. Among the line shifts estimated here, the largest comes from the failure of the constant-mass assumption, because mass rises with aluminium content. Taking a rough increase of $0.083\,m_e$ per unit aluminium fraction, and keeping only the $z$ part of the kinetic energy, the response calculation moves the strongest line to 7.04 meV. That is 1.6\% below the ideal value at $3\times10^{11}$ cm$^{-2}$. This line still carries 99\% of the strength. The graded mass in the in-plane kinetic energy, left out here, lowers the line by roughly a further 0.15\%.

Most of the shift follows from a rigid-motion estimate. The stiffness stays nearly the same while the inertia is the average mass, so $\delta\omega/\omega_0\approx-\langle\delta m\rangle/2m$. The electron distribution has the same mean square width as a uniform slab of width $W=99.3$ nm, for which $\langle z^2\rangle=W^2/12$. The mean aluminium fraction is therefore
\begin{equation}
\langle x\rangle=0.30\,\frac{W^2}{12L^2}=0.025,
\qquad
\frac{\delta\omega}{\omega_0}\approx-\frac{0.083\times0.025}{2\times0.067}\approx-1.5\%.
\end{equation}
The same estimate at $1\times10^{11}$ cm$^{-2}$, where $W=43.4$ nm, gives $-0.3\%$. If the electrons stay centred in the well, mass grading alone therefore gives a downward drift of about one per cent over this density range.

A gate on one side changes this, because it also displaces the slab. Removing $n_g$ electrons per area with such a gate, at fixed donor charge, leaves a uniform field of size $en_g/2\varepsilon$ across the well. Balancing its force against the parabola moves the centre by $n_g/2n_0$. Going from $3\times10^{11}$ to $1\times10^{11}$ cm$^{-2}$ in this way gives 31 nm. The mean square distance from the middle of the well is then about 1130 nm$^2$, compared with 820 nm$^2$ for the centred slab at the higher density. The line at the lower density now lies below the line at the higher one.

Some other corrections at $3\times10^{11}$ cm$^{-2}$ and 4 K are as follows. The list is not complete. For example, it leaves out the small difference between the lattice permittivity at the line frequency and its static value, which lowers the line by roughly 0.3\%.

\begin{itemize}
\item \emph{Band nonparabolicity.} Take $E(1+E/E_g)=T$, with $T=\mathbf p^2/2m$ and gap $E_g=1.52$ eV. To first order $E=T-T^2/E_g$. Differentiating twice with respect to $p_z$ multiplies the inverse mass by $1-(2T+4T_z)/E_g$, where $T_z=p_z^2/2m$. The frequency shift is half of this, $-(T+2T_z)/E_g$. Mean energies of 1.11 meV along $z$ and 2.04 meV in the plane give $-0.35\%$.
\item \emph{Finite depth.} Truncating the parabola at $\pm100$ nm, with ionized donors at $\pm110$ nm, produces no visible shift. This holds while the electrons stay clear of the edges. A slab of density $n_0$ would fill the full width at $6.4\times10^{11}$ cm$^{-2}$, and the donors can draw electrons out of the well at a lower density than this. A line that stays fixed at every density therefore belongs to the ideal unbounded parabola.
\item \emph{Permittivity grading.} The mean permittivity changes by $-0.5\%$. To estimate the effect, write $\varepsilon(z)=\varepsilon(1-az^2)$ and shift a slab of density $n_0$ and width $W$ rigidly by $s$. The field energy $\int D^2/2\varepsilon(z)\,dz$ per area, with $D$ the displacement made by the electrons, changes by $-ae^2n_s^2Ws^2/(12\varepsilon)$. This is a fraction $-aW^2/6$ of the well energy $n_sm\omega_0^2s^2/2$. The line shifts by half this fraction, $-aW^2/12$, which equals the mean relative change of permittivity, about $-0.5\%$.
\item \emph{Scattering.} For a rough mobility $\mu=10^5$ cm$^2$/Vs, $\tau=m\mu/e=3.8$ ps and $\hbar/\tau=0.17$ meV, or 2.4\% of the line energy. This takes the in-plane transport time as a guide to damping along $z$.
\item \emph{Field uniformity.} The optical phase changes by at most 0.013 rad across the slab, so a plane wave is very nearly uniform there.
\end{itemize}

The calculated mass shift is smaller than the estimated linewidth. It could still be resolved as a displacement of the line centre if the line shape is clean. The numerical output below gives the remaining digits.

\section{Consequences for design and measurement}

To place the absorption line of a nearly parabolic well, choose the curvature: $\omega_0\propto\sqrt{\Delta}/L$ at fixed mass. Then choose the density for the absorption strength. Do not read the line from the static spacing $E_{10}$, which at the highest density here is too small by a factor of 5.6. A response calculation must let the charge move self-consistently and include enough subband pairs. Recovery of $\hbar\omega_0$ for a constant-mass parabola is a sharp test of such a calculation.

To make the line respond to interactions, one of the conditions must be broken. In the three-electron model, a quartic term $0.02z^4$ puts the line at 1.147 without repulsion and at 1.228 with $\lambda=6$. A rigid shift $s$ of a symmetric charge distribution suggests why. The mean quartic force is $-0.08\langle(z+s)^3\rangle\approx-0.24\langle z^2\rangle s$, so a distribution widened by repulsion feels a stiffer well. This reading was not tested separately.

A nearby conductor can also break the separation for a few isolated electrons, because their image forces depend on absolute position. A wide, laterally uniform layer beside one plane conductor behaves differently. Its image is a uniformly charged sheet, whose field does not depend on distance, so in mean-field theory the line of an ideal parabola does not shift. That field does displace the layer, however, and in a graded alloy the heavier mass away from the middle of the well then lowers the line. As a simple imitation of the few-electron case, add $-6/(14+z_i+z_j)$ for each pair at $\lambda=6$. Its quadratic part is $-6(z_i+z_j)^2/14^3$. A centre-of-mass shift contributes $(2Z)^2$ for each of three pairs, or $-72Z^2/14^3=-0.026Z^2$. Compared with the parabola's $3Z^2/2$, this gives
\begin{equation}
\frac{\omega}{\omega_0}\approx\sqrt{1-\frac{0.026}{1.5}}\approx0.991,
\end{equation}
close to the computed 0.990. The other terms of the expansion account for the difference.

For spectroscopy of the relative modes, the useful change is in the probe: a field that varies appreciably across the electron slab. If a uniform-field experiment on a nominal parabola shows a density-dependent line, mass grading and permittivity grading should be estimated first, since both effects grow as a centred electron slab widens. With a gate on one side, the displacement of the slab must be included in the estimate. A larger drift than they predict may point to a departure from the parabola, to other position-dependent interactions, or to a nonuniform field.

\section*{Table of computed values}
\begin{verbatim}
THREE ELECTRONS (energies in units of hbar*w0)
repulsion 0: dipole line 1.00000, share 1.00000, strength 1.5000 hbar/(m w0); quadratic-probe line 2.0000
repulsion 3: dipole line 1.00000, share 1.00000, strength 1.5000 hbar/(m w0); quadratic-probe line 1.7478
repulsion 6: dipole line 1.00000, share 1.00000, strength 1.5000 hbar/(m w0); quadratic-probe line 1.6459
excited state at 2.6459: share of dipole strength at +-1: 1.00000
with quartic term 0.02 z^4: line 1.1468 (repulsion 0), 1.2276 (repulsion 6)
with image-like interaction, repulsion 6: line 0.9899
GRADED WELL, rough typical inputs
half-width 100 nm, depth 225 meV, edge Al fraction 0.30, mass 0.067 m_e, permittivity 12.9
bare quantum hbar*w0 = 7.154 meV = 1.730 THz, vacuum wavelength 173.3 um
oscillator length sqrt(hbar/(m w0)) = 12.61 nm
slab density eps*m*w0^2/e^2 = 3.208e+16 cm^-3; filling the full width: 6.42e+11 cm^-2
n_s 1e+11 cm^-2, 4 K: static spacing E10 3.792 meV, line 7.154 meV, share 1.00000
   occupied subbands 1, equivalent slab width 43.4 nm, 0-1 pair alone 7.089 meV
n_s 2e+11 cm^-2, 4 K: static spacing E10 2.108 meV, line 7.154 meV, share 1.00000
   occupied subbands 2, equivalent slab width 70.3 nm, 0-1 pair alone 4.636 meV
n_s 3e+11 cm^-2, 4 K: static spacing E10 1.269 meV, line 7.154 meV, share 1.00000
   occupied subbands 3, equivalent slab width 99.3 nm, 0-1 pair alone 3.107 meV
mean density within 25 nm of centre at 3e11 cm^-2: 3.158e+16 cm^-3
same density at 77 K: E10 1.887 meV, line 7.154 meV, share 1.00000
NEGLECTED EFFECTS at 3e11 cm^-2, 4 K
Al-dependent mass: strongest line 7.038 meV (-1.62 %), share 0.991, rms line energy 7.048 meV
finite depth, donors at +-110 nm: line 7.154 meV (-0.0000 %)
mean kinetic energy: along z 1.11 meV, in plane 2.04 meV
band nonparabolicity (gap 1.52 eV): estimated shift -0.35 %
mean permittivity change from grading: -0.54 %
mobility 1e+05 cm2/Vs: scattering time 3.81 ps, width hbar/tau 0.173 meV (2.4 %)
largest optical phase change across the electron slab: 0.0129 rad
\end{verbatim}
